# Why a Uniform Hole in a Supercell Needs No Point-Charge Correction: a program that tests the result

```python
"""Result under test: a uniform hole in a periodic supercell has zero total
electrostatic energy with its neutralising background, so it needs no
point-charge correction.  A compact hole needs alpha*k/(2*eps*L).
L: cubic supercell edge; eps: relative permittivity; k = e^2/(4 pi eps0);
alpha: cubic Madelung constant; sigma: standard deviation per axis of a
Gaussian hole density.  Reduced electrostatics uses k = eps = 1.
A lattice-periodic band hole has a remainder falling as 1/L^3.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erfc

CELLS = np.array(list(product(range(-4, 5), repeat=3)), float)
NONZERO = CELLS[np.any(CELLS != 0, axis=1)]


def periodic_potential(r, edges, split=1.0):
    """Zero-mean potential of unit charges plus background (Ewald sum).
    At r = 0 the bare potential of the charge itself is left out."""
    edges = np.asarray(edges, float)
    volume = np.prod(edges)
    eta = split * np.sqrt(np.pi) / volume ** (1 / 3)
    dist = np.linalg.norm(CELLS * edges + r, axis=1)
    away = dist > 1e-10
    total = np.sum(erfc(eta * dist[away]) / dist[away])
    if not away.all():
        total -= 2 * eta / np.sqrt(np.pi)
    g = 2 * np.pi * NONZERO / edges
    g2 = np.sum(g * g, axis=1)
    waves = np.exp(-g2 / (4 * eta**2)) / g2 * np.cos(g @ np.asarray(r))
    return total + 4 * np.pi / volume * waves.sum() - np.pi / (eta**2 * volume)


def gaussian_energy(sigma, edge, tensor=(1.0, 1.0, 1.0)):
    """Periodic energy of a Gaussian hole by explicit Fourier sum.
    For a permittivity tensor the Gaussian is stretched with the tensor."""
    nmax = int(np.ceil(7 * edge / (2 * np.pi * sigma))) + 1
    g = 2 * np.pi * np.arange(-nmax, nmax + 1) / edge
    q = (tensor[0] * g[:, None, None] ** 2 + tensor[1] * g[None, :, None] ** 2
         + tensor[2] * g[None, None, :] ** 2)
    q = q[q > 0]
    return 2 * np.pi / edge**3 * np.sum(np.exp(-sigma**2 * q) / q)


origin = np.zeros(3)
unit = np.ones(3)
alpha = -periodic_potential(origin, unit)
assert abs(alpha + periodic_potential(origin, unit, 1.25)) < 1e-10

# The background interaction of even a point charge is zero in this gauge.
means = []
for m in (4, 8):
    points = (np.array(list(product(range(m), repeat=3))) + 0.5) / m
    means.append(np.mean([periodic_potential(p, unit) for p in points]))
mean_potential = (4 * means[1] - means[0]) / 3
assert abs(mean_potential) < 1e-9

# Split one hole evenly over m^3 points, summing all pairs and images.
split_energy = {}
for m in (1, 2, 3, 4, 5):
    points = np.array(list(product(range(m), repeat=3))) / m
    split_energy[m] = 0.5 * np.mean(
        [periodic_potential(p, unit) for p in points])
    assert abs(split_energy[m] + alpha / (2 * m**2)) < 1e-9
uniform_limit = (25 * split_energy[5] - 9 * split_energy[3]) / 16
assert abs(uniform_limit) < 1e-9

# Gaussian holes: compact limit, spread limit and all widths between.
for s in (0.05, 0.08, 0.1):
    exact = 1 / (2 * np.sqrt(np.pi) * s) - gaussian_energy(s, 1.0)
    assert abs(exact - (alpha / 2 - 2 * np.pi * s**2)) < 1e-9
assert gaussian_energy(1.0, 1.0) < 1e-14


def gaussian_correction(s):
    return 1 / (2 * np.sqrt(np.pi) * s) - gaussian_energy(s, 1.0)


scan = np.array([gaussian_correction(s) for s in np.linspace(0.05, 2, 40)])
assert np.all(np.diff(scan) < 0) and np.all(scan > 0)
assert scan.max() < alpha / 2

# Anisotropic screening: compare scaled Ewald sum with Fourier-size fit.
tensor = np.array([1.1, 1.0, 0.9])
aniso = -0.5 * periodic_potential(origin, 1 / np.sqrt(tensor))
aniso /= np.sqrt(np.prod(tensor))
sizes = np.array([1.0, 1.5, 2.0])
energies = [gaussian_energy(0.1, x, tensor) for x in sizes]
size_terms = np.column_stack([np.ones(3), -1 / sizes, 1 / sizes**3])
assert abs(np.linalg.solve(size_terms, energies)[1] - aniso) < 1e-8


def hartree_crystal(mesh, remove_electron):
    """Self-consistent crystal, two electrons per primitive cell.
    A mesh^3 k grid is the Gamma point of a mesh^3 supercell.
    Atomic units; returns supercell energy, band top and frozen energy."""
    a, depth, n = 6.0, 0.6, 8
    volume, b = a**3, 2 * np.pi / a
    g = np.array(list(product(range(-2, 2), repeat=3)))
    k = np.array(list(product(np.arange(mesh) / mesh, repeat=3)))
    top = np.flatnonzero(np.all(k == 0.5, axis=1))[0]
    kinetic = 0.5 * b**2 * np.sum((k[:, None] + g[None]) ** 2, axis=2)
    f = np.fft.fftfreq(n, 1 / n)
    g2 = b**2 * (f[:, None, None]**2 + f[None, :, None]**2
                 + f[None, None, :]**2)
    coulomb = np.zeros_like(g2)
    coulomb[g2 > 0] = 4 * np.pi / g2[g2 > 0]
    external = np.zeros((n, n, n))
    for axis in range(3):
        for step in (1, -1):
            index = [0, 0, 0]
            index[axis] = step
            external[tuple(index)] = -depth / 2
    diff = (g[:, None] - g[None]) % n
    diff = tuple(np.moveaxis(diff, 2, 0))
    place = tuple((g % n).T)
    occupation = np.full(len(k), 2 / len(k))
    if remove_electron:
        occupation[top] -= 1 / len(k)
    hartree = np.zeros((n, n, n))
    diagonal = np.arange(len(g))
    for _ in range(60):
        h = np.repeat((external + hartree)[diff][None], len(k), axis=0)
        h[:, diagonal, diagonal] += kinetic
        levels, vectors = np.linalg.eigh(h)
        box = np.zeros((len(k), n, n, n))
        box[(slice(None),) + place] = vectors[:, :, 0]
        psi = np.fft.ifftn(box, axes=(1, 2, 3)) * n**3
        density = np.abs(psi) ** 2 / volume
        total = np.tensordot(occupation, density, axes=1)
        rho = np.fft.fftn(total).real / n**3
        new = coulomb * rho
        energy = (occupation @ levels[:, 0] - volume * np.sum(hartree * rho)
                  + 0.5 * volume * np.sum(new * rho))
        change = np.max(np.abs(new - hartree))
        if change < 1e-10:
            break
        hartree = hartree + 0.85 * (new - hartree)
    assert change < 1e-10
    assert levels[top, 0] > levels[:, 0].max() - 1e-9
    assert levels[:, 1].min() > levels[:, 0].max()
    hole = np.fft.fftn(density[top]).real / n**3
    frozen = 0.5 * volume * np.sum(coulomb * hole**2) / len(k)
    return energy * len(k), levels[top, 0], frozen


hartree_ev = const.physical_constants["Hartree energy in eV"][0]
meshes = (2, 4, 6)
remainders, frozen_values = [], []
for mesh in meshes:
    neutral, band_top, frozen = hartree_crystal(mesh, False)
    charged = hartree_crystal(mesh, True)[0]
    remainder = charged - neutral + band_top
    assert 0 < remainder < frozen
    remainders.append(remainder * hartree_ev)
    frozen_values.append(frozen * hartree_ev)
slopes = np.diff(np.log(remainders)) / np.diff(np.log(meshes))
assert np.all(np.abs(slopes + 3) < 0.3)

# Worked example: rough hafnia-like values, lengths in nm, energies in eV.
k_coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18
cell, repeat, eps_el, eps_st = 0.51, 2, 4.5, 20.0
edge = repeat * cell
point_el = alpha * k_coul / (2 * eps_el * edge)
point_st = alpha * k_coul / (2 * eps_st * edge)

# Hole shared by oxygen sites: site formula against full structure factor.
site_sigma, per_axis = 0.06, 2 * repeat
sites = per_axis**3
site_energy = gaussian_energy(site_sigma, edge / per_axis) / sites
orders = np.arange(-20, 21)
factor = np.array([np.mean(np.exp(2j * np.pi * q * np.arange(per_axis)
                                  / per_axis)) for q in orders])
weight = np.abs(factor) ** 2
q2 = (2 * np.pi * orders / edge) ** 2
q_all = q2[:, None, None] + q2[None, :, None] + q2[None, None, :]
w_all = (weight[:, None, None] * weight[None, :, None]
         * weight[None, None, :])
keep = q_all > 0
direct = 2 * np.pi / edge**3 * np.sum(
    w_all[keep] * np.exp(-site_sigma**2 * q_all[keep]) / q_all[keep])
assert abs(direct - site_energy) < 1e-9
site_energy *= k_coul

# Local-exchange curvature when one electron leaves a uniform gas that
# stays spin-unpolarised; taking it from one spin channel doubles the value.
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
volume_au = (edge / bohr_nm) ** 3
electrons = 64 * repeat**3
n0 = electrons / volume_au
c_x = 0.75 * (3 / np.pi) ** (1 / 3)
exchange = -c_x * volume_au * (
    (n0 - 1 / volume_au) ** (4 / 3) - n0 ** (4 / 3)
    + 4 / 3 * n0 ** (1 / 3) / volume_au)
quadratic = -2 / 9 * c_x * n0 ** (-2 / 3) / volume_au
assert abs(exchange / quadratic - 1) < 0.01
exchange *= hartree_ev

# Offset 2x2x2 k mesh in a parabolic band.
k_points = np.array(list(product((-0.25, 0.25), repeat=3))) * 2 * np.pi / edge
filling = {m: np.mean(np.sum(k_points**2, axis=1)) * hbar2_m / (2 * m)
           for m in (1.0, 3.0)}

# Static continuum trapping by ionic polarisation, Gaussian trial density.
trap = {}
for mass in (1.0, 3.0):
    kin = 3 * hbar2_m / (8 * mass)
    pol = (1 / eps_el - 1 / eps_st) * k_coul / (2 * np.sqrt(np.pi))
    best = minimize_scalar(lambda s: kin / s**2 - pol / s,
                           bounds=(0.05, 3.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(best.fun + pol**2 / (4 * kin)) < 1e-8
    assert abs(best.x - 2 * kin / pol) < 1e-4
    trap[mass] = (best.x, best.fun)

print(f"Cubic Madelung constant alpha: {alpha:.6f}")
print(f"Mean potential of point charge (k/L): {abs(mean_potential):.1e}")
print(f"Coulomb constant k: {k_coul:.5f} eV nm")
print(f"Cell edge: {cell:.2f} nm; supercell edge L: {edge:.2f} nm")
print(f"Atoms in supercell: {12 * repeat**3}")
print(f"Permittivity: electronic {eps_el:.1f}, static {eps_st:.1f}")
print(f"Point correction, electronic eps: {point_el:.4f} eV")
print(f"Point correction, static eps: {point_st:.4f} eV")
scale = k_coul / (eps_el * edge)
print(f"Uniform-hole energy: {abs(uniform_limit * scale):.1e} eV")
for m in (1, 2, 3, 4, 5):
    print(f"Hole split over {m**3} points: {split_energy[m]*scale:.4f} eV")
print("Mistaken shift if point term is added to a uniform hole:")
for n in (2, 3, 4, 5):
    wrong = alpha * k_coul / (2 * eps_el * n * cell)
    print(f"  L = {n*cell:.2f} nm, {12*n**3} atoms: {wrong:.4f} eV")
print("Gaussian hole, electronic eps: sigma, needed correction")
for s in (0.05, 0.1, 0.2, 0.4, 1.0, 2.0):
    print(f"  {s*edge:.3f} nm ({s:.2f} L): {gaussian_correction(s)*scale:.4f} eV")
print("Hartree crystal: remainder after -band top, frozen bound")
for m, rem, fro in zip(meshes, remainders, frozen_values):
    print(f"  {m**3} primitive cells: {1e3*rem:.2f} meV, {1e3*fro:.2f} meV")
print(f"Remainder power of L: {slopes[0]:.3f}, {slopes[1]:.3f}")
print("Neglected effects in the 96-atom example:")
print(f"  Oxygen-site Gaussian sigma: {site_sigma:.2f} nm; sites: {sites}")
print(f"  Oxygen-site hole, unscreened: {1e3*site_energy:.2f} meV")
print(f"  Valence electrons: {electrons}")
print(f"  Local-exchange curvature, spin-unpolarised: {1e3*exchange:.2f} meV")
for m in (1.0, 3.0):
    print(f"  Band filling, mass {m:.0f} m_e: {filling[m]:.4f} eV")
print(f"  Point term, eps spread +-10%: {aniso*scale:.4f} eV")
for m in (1.0, 3.0):
    print(f"  Static trapping, mass {m:.0f} m_e: sigma {trap[m][0]:.3f} nm,"
          f" energy {trap[m][1]:.4f} eV")
print("verified")
```

It prints:

```
Cubic Madelung constant alpha: 2.837297
Mean potential of point charge (k/L): 2.3e-18
Coulomb constant k: 1.43996 eV nm
Cell edge: 0.51 nm; supercell edge L: 1.02 nm
Atoms in supercell: 96
Permittivity: electronic 4.5, static 20.0
Point correction, electronic eps: 0.4451 eV
Point correction, static eps: 0.1001 eV
Uniform-hole energy: 8.7e-18 eV
Hole split over 1 points: -0.4451 eV
Hole split over 8 points: -0.1113 eV
Hole split over 27 points: -0.0495 eV
Hole split over 64 points: -0.0278 eV
Hole split over 125 points: -0.0178 eV
Mistaken shift if point term is added to a uniform hole:
  L = 1.02 nm, 96 atoms: 0.4451 eV
  L = 1.53 nm, 324 atoms: 0.2967 eV
  L = 2.04 nm, 768 atoms: 0.2225 eV
  L = 2.55 nm, 1500 atoms: 0.1780 eV
Gaussian hole, electronic eps: sigma, needed correction
  0.051 nm (0.05 L): 0.4401 eV
  0.102 nm (0.10 L): 0.4253 eV
  0.204 nm (0.20 L): 0.3666 eV
  0.408 nm (0.40 L): 0.2207 eV
  1.020 nm (1.00 L): 0.0885 eV
  2.040 nm (2.00 L): 0.0442 eV
Hartree crystal: remainder after -band top, frozen bound
  8 primitive cells: 253.56 meV, 313.70 meV
  64 primitive cells: 31.02 meV, 39.31 meV
  216 primitive cells: 9.17 meV, 11.65 meV
Remainder power of L: -3.031, -3.004
Neglected effects in the 96-atom example:
  Oxygen-site Gaussian sigma: 0.06 nm; sites: 64
  Oxygen-site hole, unscreened: 10.59 meV
  Valence electrons: 512
  Local-exchange curvature, spin-unpolarised: -3.62 meV
  Band filling, mass 1 m_e: 0.2711 eV
  Band filling, mass 3 m_e: 0.0904 eV
  Point term, eps spread +-10%: 0.4454 eV
  Static trapping, mass 1 m_e: sigma 0.817 nm, energy -0.0428 eV
  Static trapping, mass 3 m_e: sigma 0.272 nm, energy -0.1285 eV
verified
```
